# Correlated OEP: density condition and variational instability

## Conventions and claims

Use Hartree atomic units, nonrelativistic electrons and real orbitals. Spin orbitals $i,j$ are occupied and $a,b$ virtual. The Hamiltonian is $H=T+W+\hat v_{\rm ext}$, with electron repulsion $W$ and $\hat u=\int u\,\hat n$ for a local potential $u$. Potentials are taken modulo constants.

The Kohn–Sham (KS) Hamiltonian $H_s=T+\hat v_s$ has a nondegenerate closed-shell ground state $\Phi$, with energy $E_s$, density $n$ and gap $\Delta=\varepsilon_{\rm LUMO}-\varepsilon_{\rm HOMO}>0$. Write $\langle\cdot\rangle$ for expectation values in $\Phi$, $T_s=\langle T\rangle$, $P=|\Phi\rangle\langle\Phi|$ and $Q=1-P$. The reduced resolvent and the KS response function are

$$R=\frac{Q}{E_s-H_s},\qquad \chi(\mathbf r,\mathbf r')=\frac{\delta n(\mathbf r)}{\delta v_s(\mathbf r')}=2\langle\hat n(\mathbf r)R\,\hat n(\mathbf r')\rangle .$$

The Hartree and exchange energies add up to $\langle W\rangle$, and $v_{\rm Hx}=v_{\rm H}+v_x=\delta\langle W\rangle/\delta n$. The second-order Görling–Levy energy $E_2\equiv E_c^{\rm GL2}$ is

$$E_2=\langle(W-\hat v_{\rm Hx})R(W-\hat v_{\rm Hx})\rangle. \tag{1}$$

**Density condition.** Set

$$H_\lambda=T+\lambda W+\hat v_\lambda,\qquad v_\lambda=v_s-\lambda v_1-\lambda^2v_2-\dots$$

Choose each $v_k$ so that the order-$\lambda^k$ correction to the ground-state density vanishes.

**Semicanonical partitioning.** The Fock operator of $\Phi$ is $f=-\tfrac12\nabla^2+v_{\rm ext}+v_{\rm H}+\hat k$, where $\hat k$ is the nonlocal exchange operator, minus sign included. Take its occupied–occupied and virtual–virtual blocks as $H_0$. Diagonalising them leaves $\Phi$ unchanged and gives eigenvalues $f_i$, $f_a$. Call the resulting second-order energy $E_{\rm sc}$, and define

$$G=\min f_a-\max f_i,\qquad \sigma^2=\|QH\Phi\|^2 .$$

Both are fixed by $\Phi$, $H$ and the orbital space. Neither contains a KS eigenvalue.

**Claims.**

- **(A)** $v_1=v_{\rm Hx}$ and $v_2=\delta E_2/\delta n$.
- **(B)** For Mg, $E_x+E_2$ and the total energy $E=\langle H\rangle+E_2$ are unbounded below: they tend to $-\infty$ along the path given below, on which $\Delta\to0$ while an exchange integral $K$ keeps a positive limit.
- **(C)** In a finite orbital space with $G>0$, $E_{\rm sc}\ge-\sigma^2/G$. Hence $E_{\rm sc}$ stays finite as $\Delta\to0$ if $G$ has a positive limit and $\sigma$ a finite one.

## Mg: a path that closes the gap

Take twelve electrons, $v_{\rm ext}=-12/r$, and the trial potentials

$$v_s=-\frac{\zeta}{r}-\frac{t}{2r^2},\qquad \zeta>0,\quad 0<t<\tfrac14 .$$

The path is $t\to0$ at fixed $\zeta$. The radial equation is hydrogenic with $l$ replaced by $l-\delta_l$. Its solutions of finite kinetic energy have, for principal quantum number $N$,

$$\varepsilon_{Nl}=-\frac{\zeta^2}{2(N-\delta_l)^2},\qquad \delta_l=l+\tfrac12-\sqrt{(l+\tfrac12)^2-t}.$$

Since $\tfrac12>\delta_0>\delta_1>\dots>0$, the levels are ordered by $N$, then by $l$. So $\Phi$ is $1s^22s^22p^63s^2$ and the lowest empty level is $3p$. With $\delta_l=t/(2l+1)+O(t^2)$,

$$\Delta=\frac{2\zeta^2}{81}\,t+O(t^2). \tag{2}$$

As $t\to0$ the orbitals become hydrogenic, so $\langle H\rangle$ has a finite limit. So has the exchange integral $K=(3s\,3p_x|3s\,3p_x)$. Its limit is positive, being the Coulomb self-energy of a nonzero overlap density.

**Valence model, used for (C).** Keep two electrons in the $3s$ and three $3p$ orbitals, fixed at their $t=0$ form, and treat $\Delta$ as a parameter. A frozen spherical core is absorbed in one-electron energies $h_s$ and $h_p=h_s+d$, with $d\ge0$. The direct Coulomb integrals are $J_{ss}$ and $J_{sp}$.

## Route 1: wave-function perturbation theory

### (A) Density corrections

Let $V=W-\hat v_1$ and $\bar V=V-\langle V\rangle$. In intermediate normalisation,

$$\Psi_1=RV\Phi,\qquad \Psi_2=R\bar VRV\Phi-R\hat v_2\Phi .$$

The first-order density is $n_1=2\langle\hat nRV\rangle$, so $n_1=0$ reads

$$\chi v_1=2\langle\hat nRW\rangle. \tag{3}$$

At second order, including the norm of the state,

$$n_2=2\langle\Phi|\hat n|\Psi_2\rangle+\langle\Psi_1|\hat n-n|\Psi_1\rangle=\rho-\chi v_2,$$

$$\rho=2\langle\hat nR\bar VRV\rangle+\langle VR(\hat n-n)RV\rangle .$$

Thus $n_2=0$ reads

$$\chi v_2=\rho. \tag{4}$$

Now vary $v_s$ by $u$, so that $\delta\Phi=R\hat u\Phi$ and $\delta n=\chi u$. Then $\delta\langle W\rangle=2\langle\hat uRW\rangle$. By the chain rule $v_{\rm Hx}$ solves (3). Hence $v_1=v_{\rm Hx}$ and $E_2=\langle VRV\rangle$.

Differentiate $R\Phi=0$ and $(E_s-H_s)R=Q$. With $\bar u=\hat u-\langle\hat u\rangle$,

$$\delta R=R\bar uR-R^2\hat uP-P\hat uR^2 .$$

The variations of $\Phi$, $R$ and $v_1$ give

$$\delta E_2=2\langle\hat uRVRV\rangle+\langle VR\bar uRV\rangle-2\langle V\rangle\langle\hat uR^2V\rangle-\int\delta v_1\,n_1 .$$

The last term vanishes because $n_1=0$. The others add up to $\int u\rho$. So $\chi\,\delta E_2/\delta n=\rho$, which is (4), and $v_2=\delta E_2/\delta n$.

### (B) Sum over determinants

The Slater–Condon rules turn (1) into

$$E_2=-\frac14\sum_{ijab}\frac{|\langle ij\|ab\rangle|^2}{\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j}-\sum_{ia}\frac{|\langle a|\hat k-v_x|i\rangle|^2}{\varepsilon_a-\varepsilon_i}.$$

No term is positive, so dropping terms gives an upper bound. Keep the three excitations $3s^2\to3p_m^2$, $m=x,y,z$. Each has matrix element $K$ and denominator $2\Delta$:

$$E_2\le-\frac{3K^2}{2\Delta}. \tag{5}$$

By (2) the right side tends to $-\infty$ as $t\to0$. Since $E_x\le0$ and $\langle H\rangle$ stays finite, (B) follows.

### (C) Fock denominators

In semicanonical orbitals the same rules give

$$E_{\rm sc}=-\frac14\sum_{ijab}\frac{|\langle ij\|ab\rangle|^2}{f_a+f_b-f_i-f_j}-\sum_{ia}\frac{|f_{ai}|^2}{f_a-f_i}.$$

Every denominator is at least $G$. The numerators, with their weights, sum to $\sigma^2$. Hence $E_{\rm sc}\ge-\sigma^2/G$.

In the valence model $f$ is diagonal by spherical symmetry. A $3s$ electron sees one partner, so $f_s=h_s+J_{ss}$. The empty $3p$ orbital sees both, so $f_p=h_p+2J_{sp}-K$. Therefore

$$G=d+2J_{sp}-K-J_{ss}. \tag{6}$$

## Route 2: Legendre transform and variational bounds

### (A) Stationarity

Let $\mathcal E_\lambda[v]$ be the ground-state energy of $T+\lambda W+\hat v$, and define

$$F_\lambda[n]=\max_v\Big(\mathcal E_\lambda[v]-\int v\,n\Big)=\sum_k\lambda^kF_k[n].$$

By the Hellmann–Feynman theorem, $\delta\mathcal E_\lambda/\delta v$ is the ground-state density. Stationarity in $v$ is therefore the density condition, and the maximiser is $v_\lambda$.

At the maximum, the change of $v_\lambda$ with $n$ drops out of the derivative. Thus $\delta F_\lambda/\delta n=-v_\lambda$, and order by order

$$v_k=\frac{\delta F_k}{\delta n},\qquad k\ge1. \tag{7}$$

To identify $F_k$, apply the second-order energy formula to $H_\lambda$:

$$\mathcal E_\lambda[v_\lambda]=T_s+\lambda\langle W\rangle+\int v_\lambda n+\lambda^2\langle(W-\hat v_1)R(W-\hat v_1)\rangle+O(\lambda^3).$$

Subtracting $\int v_\lambda n$ gives $F_0=T_s$ and $F_1=\langle W\rangle$. By (7), $v_1=v_{\rm Hx}$. Then $F_2$ coincides with (1), and (7) gives $v_2=\delta E_2/\delta n$.

### (B) Rayleigh–Ritz bound

Let $X$ be the normalised $^1S$ state with the core of $\Phi$ and two $3p$ electrons: the sum of the three $3p_m^2$ determinants divided by $\sqrt3$. One-electron operators do not connect it to $\Phi$. Hence

$$\langle X|H_\lambda|\Phi\rangle=\sqrt3K\lambda,\qquad \langle X|H_\lambda|X\rangle-\langle H_\lambda\rangle=2\Delta+O(\lambda).$$

The Rayleigh quotient of $\Phi+\lambda cX$ bounds $\mathcal E_\lambda[v_\lambda]$ from above. Subtract $\int v_\lambda n$:

$$F_\lambda\le T_s+\lambda\langle W\rangle+\lambda^2\big(2\Delta c^2+2\sqrt3Kc\big)+O(\lambda^3).$$

The two sides agree through first order, so $E_2=F_2\le2\Delta c^2+2\sqrt3Kc$ for every real $c$. The minimum lies at $c=-\sqrt3K/(2\Delta)$ and equals $-3K^2/(2\Delta)$. This is (5). With (2), $E_x\le0$ and finite $\langle H\rangle$, (B) follows.

### (C) Hylleraas bound

Let $E_0=\langle H_0\rangle$. On states $\psi\perp\Phi$, $H_0-E_0\ge G>0$. The Hylleraas principle and the Cauchy–Schwarz inequality give

$$E_{\rm sc}=\min_{\psi\perp\Phi}\big[\langle\psi|H_0-E_0|\psi\rangle+2\langle\psi|H|\Phi\rangle\big]\ge\min_{x\ge0}\,(Gx^2-2\sigma x)=-\frac{\sigma^2}{G}.$$

For the sign of $G$, write the energy of a determinant as a polynomial in the occupations $m_\mu$ of the semicanonical spin orbitals, with $h$ the one-electron part of $H$:

$$\sum_\mu h_{\mu\mu}m_\mu+\tfrac12\sum_{\mu\nu}\langle\mu\nu\|\mu\nu\rangle m_\mu m_\nu .$$

Its first derivatives at $\Phi$ are the $f_\mu$. Moving one electron from $i$ to $a$ therefore changes it by

$$\Omega_{ia}=f_a-f_i-\langle ia\|ia\rangle .$$

Here $\langle ia\|ia\rangle>0$, because it is the mean repulsion in a two-electron determinant. For the pair that defines $G$, the condition $\Omega_{ia}\ge0$ thus implies $G\ge\langle ia\|ia\rangle>0$.

In the valence model, a same-spin move $3s\to3p$ has $\Omega=d+J_{sp}-J_{ss}$ and $\langle ia\|ia\rangle=J_{sp}-K$. Their sum is (6).

## Consequences for Mg

Since $\delta T_s/\delta n=-v_s$, (A) gives

$$\frac{\delta E}{\delta v_s}=\chi\,(v_{\rm ext}+v_1+v_2-v_s).$$

The optimised effective potential (OEP) equation $\delta E/\delta v_s=0$ is therefore the condition $v_{\lambda=1}=v_{\rm ext}$ truncated at second order. By (B), a solution is a stationary point of $E$ but no global minimum.

At $t=0$, with $z=2\zeta r/3$, the reduced radial functions normalised in $z$ are

$$y_s=\frac{z(6-6z+z^2)}{\sqrt{72}}e^{-z/2},\qquad y_p=\frac{z^2(4-z)}{12}e^{-z/2}.$$

With $z_<$ and $z_>$ the smaller and larger of $z,z'$, the multipole expansion gives

$$K=\frac{2\zeta}{9}\iint y_s(z)y_p(z)\,\frac{z_<}{z_>^2}\,y_s(z')y_p(z')\,dz\,dz',$$

$$J_{s\mu}=\frac{2\zeta}{3}\iint\frac{y_s(z)^2\,y_\mu(z')^2}{z_>}\,dz\,dz',\qquad \mu=s,p.$$

The values are $K/\zeta=$ 0.0141, $J_{ss}/\zeta=$ 0.0664 and $J_{sp}/\zeta=$ 0.0688. As $t\to0$, the bound (5) behaves as $-C/t$, with $C=\tfrac{243}{4}(K/\zeta)^2=$ 0.0121 hartree.

Because $J_{sp}>J_{ss}$ and $J_{sp}>K$, the valence model has $G>0$ for every $d\ge0$. Its single excitations vanish by parity, so

$$E_2=-\frac{3K^2}{2\Delta},\qquad E_{\rm sc}=-\frac{3K^2}{2G}.$$

Assume $\zeta=$ 3 and $d=$ 0.15 hartree. Then $G=$ 0.321 hartree, and the model energies in hartree are:

| $\Delta$ | $E_2$ | $E_{\rm sc}$ |
|---|---|---|
| 0.1 | −0.0269 | −0.00836 |
| 0.01 | −0.269 | −0.00836 |
| 0.001 | −2.69 | −0.00836 |

## What each route assumes

**Both routes.** The KS ground state is nondegenerate, and $v_{\rm Hx}$ exists at each point of the path. The set of trial potentials contains the path. The limit $\Delta\to0$ is taken after the expansion in $\lambda$. Claim (C) uses a finite orbital space and $G>0$; this positivity is proved above for the valence model and is a premise otherwise.

**Route 1.** The state can be expanded through second order in $\lambda$. The quantities $\Phi$, $R$ and $v_1$ are differentiable in $v_s$. Equations (3) and (4) have solutions, unique up to constants. No potential is needed at finite $\lambda$.

**Route 2.** The density $n$ and its neighbours are ground-state densities of local potentials for $\lambda$ near zero, so that the maximum is attained. The functional $F_\lambda[n]$ is smooth enough in $\lambda$ and $n$ for expansion and differentiation to commute. Under these premises (7) holds at every order for which the expansion exists. The general proof of $G>0$ needs $\Omega_{ia}\ge0$ for the pair that defines $G$.